Dear Ruth,

Two gases divided by a sliding wall that conducts no heat come to a definite common pressure, but energy conservation and force balance leave one variable free, and with it both temperatures. I derive the pressure, then the limits the second law sets on the temperatures, then show that every state within those limits can be reached. Last, I show how the thermal jitter of the wall removes the freedom.

\section*{1. Premises}

\begin{enumerate}
\item A rigid, insulated, horizontal cylinder of volume $V$ is divided by a thin piston of area $A$ into volumes $V_1$ and $V_2$, with $V_1+V_2=V$. No matter passes the piston or leaves the cylinder.
\item The piston slides without friction on the cylinder. It conducts no heat, and the internal state of its material does not change. Until Section 6 it moves as a macroscopic body without thermal jitter, so the gases exchange energy through work alone.
\item Gas $i$ ($i=1,2$) has the fixed amount $n_i$ in moles and is ideal, with the same constant $c$ on both sides:
\begin{equation}
P_iV_i=n_iRT_i,\qquad U_i=c\,n_iRT_i=c\,P_iV_i .
\label{eos}
\end{equation}
\item At first the piston is clamped and each gas is in equilibrium at $T_{i0}$, $P_{i0}$, $V_{i0}$. The clamp is then released, without work, and the piston finally comes to rest with each gas again uniform.
\end{enumerate}

I write $x=V_1/V$ for the volume fraction of gas 1 and $x_0$ for its initial value. Entropy changes $\Delta S_i$ are counted from the clamped state.

\section*{2. What energy and force balance give}

The cylinder exchanges neither heat nor work with its surroundings, and the piston has no kinetic energy at the start or at the end. Hence
\begin{equation}
U_1+U_2=U=c\,(P_{10}V_{10}+P_{20}V_{20}).
\label{energy}
\end{equation}
A piston at rest feels no net force, so $P_1=P_2=P_f$. Inserting this and \eqref{eos} into \eqref{energy} gives $U=cP_f(V_1+V_2)$, or
\begin{equation}
P_f=\frac{U}{cV}.
\label{pf}
\end{equation}
The unknown volumes have dropped out, so the pressure is settled. The temperatures follow from \eqref{eos} as
\begin{equation}
T_1=\frac{P_fV}{n_1R}\,x,\qquad T_2=\frac{P_fV}{n_2R}\,(1-x).
\label{temps}
\end{equation}
For any $x$ between 0 and 1 these satisfy energy conservation, force balance and both equations of state. The five unknowns $P_f,V_1,V_2,T_1,T_2$ obey four independent equations, and $x$ remains free.

\section*{3. Why maximum entropy does not supply the missing equation}

The fundamental relation of each gas gives
\begin{equation}
dS=\frac{dU_1+P_1dV_1}{T_1}+\frac{dU_2+P_2dV_2}{T_2}.
\label{ds}
\end{equation}
For a movable wall that conducts heat, $dU_1$ and $dV_1$ are independent, while $dU_2=-dU_1$ and $dV_2=-dV_1$. Setting both coefficients in $dS$ to zero then yields $T_1=T_2$ and $P_1=P_2$.

With the adiabatic piston, a slow displacement from rest changes each energy through work alone, $dU_i=-P_i\,dV_i$. Both numerators in \eqref{ds} vanish, so $dS=0$ for any pair of temperatures. Energy conservation adds
\begin{equation}
0=dU_1+dU_2=-(P_1-P_2)\,dV_1 ,
\end{equation}
which returns $P_1=P_2$ and says nothing about $T_1$ and $T_2$.

\section*{4. What the second law does say}

Neither gas receives heat. Clausius' inequality therefore applies to each gas separately, and the two conditions are
\begin{equation}
\Delta S_1\ge 0,\qquad \Delta S_2\ge 0 .
\label{second}
\end{equation}
For the ideal gas, integrating $dS_i=(dU_i+P_i\,dV_i)/T_i$ gives $\Delta S_i=n_iR\,[c\ln(T_i/T_{i0})+\ln(V_i/V_{i0})]$. Since $T_i/T_{i0}=P_fV_i/(P_{i0}V_{i0})$, this becomes
\begin{equation}
\frac{\Delta S_i}{n_iR}=c\ln\frac{P_f}{P_{i0}}+(c+1)\ln\frac{V_i}{V_{i0}} .
\label{entropy}
\end{equation}
With $a=c/(c+1)$, conditions \eqref{second} turn into a lower limit for each volume. In terms of $x$,
\begin{equation}
x_a\le x\le x_b,\qquad
x_a=x_0\Big(\frac{P_{10}}{P_f}\Big)^{a},\quad
x_b=1-(1-x_0)\Big(\frac{P_{20}}{P_f}\Big)^{a}.
\label{interval}
\end{equation}
Through \eqref{temps} the same limits read
\begin{equation}
T_i\ge T_{i0}\Big(\frac{P_f}{P_{i0}}\Big)^{1/(c+1)},\qquad i=1,2 .
\label{tmin}
\end{equation}
The fixed sum $n_1T_1+n_2T_2=U/(cR)$ converts the lower limit on one temperature into an upper limit on the other.

Is the interval ever empty? Put $p_i=P_{i0}/P_f$. Equations \eqref{energy} and \eqref{pf} give $x_0p_1+(1-x_0)p_2=1$. Because $0<a<1$, the function $p^a$ is strictly concave, and Jensen's inequality yields
\begin{equation}
x_b-x_a=1-\big[x_0p_1^{a}+(1-x_0)p_2^{a}\big]\ge 0 .
\label{jensen}
\end{equation}
Equality requires $p_1=p_2$. Equal initial pressures thus leave a single point, the initial state. Unequal initial pressures leave an interval of finite width.

\section*{5. Every state in the interval can be reached}

One might suspect that some overlooked principle picks out a point of the interval. A model that obeys all the premises shows otherwise. Label the gases so that $P_{10}>P_{20}$, and let gas 1 lie on the left. Attach light vanes to the piston on both sides. They have no volume and no heat capacity, and when the piston moves to the right at speed $v$, gas $i$ resists its vanes with a force $\lambda_iv$. The heat of this friction stays in gas $i$. I take each gas as uniform throughout and the drag as strong enough for inertia to be dropped. The forces from the two sides then balance:
\begin{equation}
P_1A-\lambda_1v=P_2A+\lambda_2v\equiv \bar P A .
\end{equation}
Solving for $v$ and writing $f=\lambda_1/(\lambda_1+\lambda_2)$ gives
\begin{equation}
v=\frac{(P_1-P_2)A}{\lambda_1+\lambda_2},\qquad
\bar P=(1-f)P_1+fP_2 .
\end{equation}
Gas 1 does the work $\bar P\,dV_1$ and gas 2 receives it, so $dU_1=-\bar P\,dV_1=-dU_2$. The entropies obey
\begin{equation}
T_1dS_1=f\,(P_1-P_2)\,dV_1,\qquad
T_2dS_2=(1-f)(P_1-P_2)\,dV_1 .
\label{split}
\end{equation}
Neither is negative, since the piston moves towards the lower pressure. The number $f$ is the share of the frictional heat that is released in gas 1.

Let $e=U_1/U$. Then $P_1=P_f\,e/x$ and $P_2=P_f(1-e)/(1-x)$, and the energy balance of gas 1 becomes
\begin{equation}
c\,\frac{de}{dx}=-(1-f)\frac{e}{x}-f\,\frac{1-e}{1-x}.
\label{ode}
\end{equation}
While $P_1>P_2$, the energy fraction $e$ falls as $x$ grows. So $P_1$ falls and $P_2$ rises, and $P_2$ would grow without bound as $x\to1$. The pressures therefore meet at one value $x_f<1$, where $e=x_f$. The difference $P_1-P_2$ crosses zero there with a nonzero slope, and the solution of \eqref{ode} depends continuously on $f$, so $x_f$ is a continuous function of $f$.

The two ends are easily solved. For $f=0$, equation \eqref{ode} gives constant $e\,x^{1/c}$. Setting $e=x_f$ and using $e_0=x_0P_{10}/P_f$,
\begin{equation}
x_f^{\,1+1/c}=x_0^{\,1+1/c}\,\frac{P_{10}}{P_f}
\quad\Longrightarrow\quad x_f=x_a .
\end{equation}
For $f=1$ the quantity $(1-e)(1-x)^{1/c}$ is constant instead, and the same steps give $x_f=x_b$. By the intermediate value theorem, as $f$ runs from 0 to 1 the final state takes every value between $x_a$ and $x_b$.

This proves the indeterminacy. The initial states, the equations of state and the word ``adiabatic'' do not contain $f$, yet the final temperatures depend on it. To predict them you must know in which gas the motion is dissipated.

\section*{6. How fluctuations bring the temperatures together}

Now remove the vanes and drop the premise that the piston has no thermal jitter. Let its mass be $M$, much larger than the molecular masses $m_i$. Molecules strike it elastically, and their velocities along the axis before impact follow the Maxwell distribution $\varphi_i$ at $T_i$, independently of earlier impacts. The pressures stay balanced at $P$. I keep the leading order in $m_i/M$.

A molecule of gas 1 that approaches with relative speed $w$ changes the piston velocity $v$ by $\mu_1w/M$, where $\mu_1=2m_1M/(M+m_1)$. The piston's kinetic energy changes by $\mu_1vw+\mu_1^2w^2/(2M)$. With number density $\nu_1$, the mean power delivered at velocity $v$ is
\begin{equation}
\Pi_1=\nu_1A\int_0^\infty w\Big(\mu_1vw+\frac{\mu_1^2w^2}{2M}\Big)\varphi_1(v+w)\,dw .
\label{power}
\end{equation}
Set $\mu_1\to2m_1$ and $\varphi_1(v+w)\to\varphi_1(w)+v\varphi_1'(w)$, and integrate the derivative term by parts. With $s_1^2=k_BT_1/m_1$, the integrals of $w\varphi_1$, $w^2\varphi_1$ and $w^3\varphi_1$ from 0 to $\infty$ are $s_1/\sqrt{2\pi}$, $s_1^2/2$ and $2s_1^3/\sqrt{2\pi}$. Using $P=\nu_1k_BT_1$,
\begin{equation}
\Pi_1=PAv-\zeta_1v^2+\frac{\zeta_1k_BT_1}{M},\qquad
\zeta_i=4PA\sqrt{\frac{m_i}{2\pi k_BT_i}} .
\end{equation}
The mean of the first term is the work $P\,dV_1/dt$ of the mean displacement. The other two terms transfer energy even when the piston stays in place on average:
\begin{equation}
q_1=\frac{\zeta_1}{M}\big(k_BT_1-M\langle v^2\rangle\big).
\end{equation}
Gas 2 gives the mirror image, with work $-PA\langle v\rangle$ and the same form for $q_2$. I take the jitter as steady, so the piston stores no further energy and $q_1+q_2=0$. This fixes
\begin{equation}
M\langle v^2\rangle=k_B\frac{\zeta_1T_1+\zeta_2T_2}{\zeta_1+\zeta_2},
\end{equation}
and therefore
\begin{equation}
q_1=\kappa\,(T_1-T_2),\qquad
\kappa=\frac{k_B}{M}\,\frac{\zeta_1\zeta_2}{\zeta_1+\zeta_2}>0 .
\label{kappa}
\end{equation}
The jittering piston conducts heat from the hotter gas to the colder one.

The piston's own kinetic energy is left out of the energy balance of the gases, so $P$ keeps the value \eqref{pf}. At constant pressure, $dU_1+P\,dV_1=(c+1)n_1R\,dT_1=-q_1dt$, and gas 2 receives $+q_1dt$. Subtracting the two temperature equations,
\begin{equation}
\frac{d(T_1-T_2)}{dt}=-\frac{T_1-T_2}{\tau},\qquad
\tau=\frac{(c+1)R}{\kappa}\,\frac{n_1n_2}{n_1+n_2}.
\label{tau}
\end{equation}
The temperatures move towards each other and stay between their starting values. So $\zeta_1$ and $\zeta_2$ stay above positive bounds, $\tau$ stays finite, and the difference decays to zero. The end state is
\begin{equation}
T_\infty=\frac{U}{cR(n_1+n_2)},\qquad x_\infty=\frac{n_1}{n_1+n_2}.
\label{end}
\end{equation}
In this stage the hotter gas loses entropy. That does not contradict \eqref{second}, whose premise was that no heat passes. The total still grows, because $dS/dt=q_1(1/T_2-1/T_1)\ge0$.

\section*{7. Nitrogen against oxygen}

Let gas 1 be N$_2$ at 600 K and 300 kPa, and gas 2 be O$_2$ at 300 K and 100 kPa, each in 1000 cm$^3$. I treat both as model gases with an assumed $c=2.5$. The amounts are $n_1=0.0601$ mol and $n_2=0.0401$ mol, and the total energy is $U=1000$ J. Equation \eqref{pf} gives
\begin{equation}
P_f=200\ \mathrm{kPa}.
\end{equation}
The limits \eqref{interval} and the temperatures \eqref{temps} are as follows, with entropies from \eqref{entropy}.

\begin{center}
\begin{tabular}{lccccc}
Heat of friction & $x_f$ & $T_1$ (K) & $T_2$ (K) & $\Delta S_1$ (J/K) & $\Delta S_2$ (J/K)\\
\hline
all in O$_2$ ($f=0$) & 0.668 & 534 & 398 & 0 & 0.100\\
all in N$_2$ ($f=1$) & 0.695 & 556 & 366 & 0.0701 & 0
\end{tabular}
\end{center}

Both rows have the same energy, the same pressure and the same initial state. The final O$_2$ temperature nevertheless differs by 32.7 K between them, and every value in between belongs to some $f$.

The common temperature from \eqref{end} is $T_\infty=480$ K. It lies below the lowest N$_2$ temperature in the table and above the highest O$_2$ temperature, so the first stage cannot reach it. Getting there takes the N$_2$ entropy to $\Delta S_1=-0.188$ J/K, which requires the heat flow of Section 6.

For the duration of that second stage, assume a piston of mass 0.05 kg and area 10 cm$^2$, and take molecular masses of 28.01 amu and 32 amu. Starting from the first row of the table, \eqref{tau} gives an initial time constant of
\begin{equation}
\tau=10^{21.8}\ \mathrm{s}.
\end{equation}
In this model, then, the pressure is fixed by the energy, the temperatures after the first stage record where the friction was released, and the jitter of the piston erases that record on the time scale $\tau$.

Yours,

Martin